\appendix
\section{Limits and scaling of the Tang--Toennies potential fixed by its well}

\subsection{Conventions and dimensionless groups}

Two atoms at distance $R$ are taken to interact through
\begin{equation}
V(R)=A e^{-bR}-\sum_s f_s(bR)\,\frac{C_s}{R^s},
\end{equation}
where $s=2n$ runs over the finite set $6,8,\dots,s_{\max}$, every $C_s$ is positive, $b>0$, and the separated atoms define zero energy. The sign of $A$ is left open. The damping functions are
\begin{equation}
f_s(y)=1-\sum_{k=0}^{s}p_k(y)=\sum_{k>s}p_k(y),\qquad p_k(y)=\frac{e^{-y}y^k}{k!}.
\end{equation}
They obey $f_s'=p_s$ and $f_{s-1}=f_s+p_s$, while $y\,p_k=(k+1)p_{k+1}$, $\sum_k p_k=1$ and $\sum_k k\,p_k=y$.

The constants $A$ and $b$ are fixed by the well depth $\varepsilon>0$ and position $R_{\rm m}$, through $V(R_{\rm m})=-\varepsilon$ and $V'(R_{\rm m})=0$. With $N$ dispersion terms the data comprise $N+2$ quantities built from two dimensions, energy and length. Buckingham's theorem leaves $N$ independent groups, which we take as the $C_s^*$ in
\begin{equation}
C_s^*=\frac{C_s}{\varepsilon R_{\rm m}^s},\qquad b^*=bR_{\rm m},\qquad A^*=\frac{A}{\varepsilon}.
\end{equation}
With $x=R/R_{\rm m}$ and $U=V/\varepsilon$,
\begin{equation}\label{eq:U}
U(x)=A^*e^{-b^*x}-\sum_s C_s^*\,x^{-s}f_s(b^*x).
\end{equation}
The condition $U(1)=-1$ gives
\begin{equation}\label{eq:A}
A=\varepsilon\,e^{b^*}(S-1),\qquad S=\sum_s C_s^*f_s(b^*),
\end{equation}
and inserting this in $U'(1)=0$ gives
\begin{equation}\label{eq:b}
b^*(S-1)=\sum_s C_s^*\left[s f_s(b^*)-\frac{e^{-b^*}(b^*)^{s+1}}{s!}\right].
\end{equation}
We separate the overall strength $\sigma$ of the dispersion terms from their weights $w_s$:
\begin{equation}
\sigma=\sum_s C_s^*=\frac{\varepsilon_c}{\varepsilon},\qquad \varepsilon_c=\sum_s\frac{C_s}{R_{\rm m}^s},\qquad w_s=\frac{C_s^*}{\sigma}.
\end{equation}
An overbar denotes an average with these weights, as in $\bar s=\sum_s s\,w_s$. Changing $\varepsilon$ alone changes $\sigma$ at fixed weights.

\subsection{Existence and uniqueness of the reduced shape}

Dividing Eq.~\eqref{eq:b} by $b^*$ and collecting the terms in each $C_s^*$ yields
\begin{equation}\label{eq:g}
\sum_s C_s^*g_s(b^*)=1,\qquad g_s(y)=f_{s-1}-\frac{s f_s}{y}=\frac1y\sum_{k>s}(k-s)\,p_k .
\end{equation}
Since $p_{s-1}=s\,p_s/y$, two terms cancel in the derivative, leaving
\begin{equation}\label{eq:gp}
g_s'(y)=\frac{s f_s(y)}{y^2}>0 .
\end{equation}
Each $g_s$ therefore rises monotonically from $0$ at $y=0$ to $1$ at infinity, and the sum in Eq.~\eqref{eq:g} rises from $0$ to $\sigma$. There is one positive root if $\sigma>1$ and none if $\sigma\le1$. For $\sigma>1$ the $C_s^*$ alone thus determine $b^*$, $A^*$ and the whole curve $U(x)$. In particular, the scaling $\varepsilon\to\lambda\varepsilon$, $R_{\rm m}\to\rho R_{\rm m}$, $C_s\to\lambda\rho^sC_s$ preserves the shape and sends $A\to\lambda A$, $b\to b/\rho$.

To classify the stationary point, we eliminate $A^*$ from Eq.~\eqref{eq:U}:
\begin{equation}
U'+b^*U=-b^*\sum_s C_s^*\,x^{-s}g_s(b^*x).
\end{equation}
Differentiating and using Eq.~\eqref{eq:gp}, we find that wherever $U'=0$,
\begin{equation}\label{eq:Upp}
U''=\sum_s s\,C_s^*\,x^{-s-2}\sum_{k>s}(k-s-1)\,p_k(b^*x)>0 .
\end{equation}
Every stationary point is a minimum. Two minima would enclose a maximum, so $x=1$ is the only stationary point and is the global minimum. Its reduced curvature is
\begin{equation}\label{eq:kappa}
\kappa=U''(1)=b^*\sum_s s\,C_s^*g_s(b^*)-W,\qquad W=\sum_s s\,C_s^*f_s(b^*).
\end{equation}
Because $U(0)=A^*$, it also follows that $A^*>-1$. A positive $A$ requires the further condition $S>1$.

\subsection{Scaling exponents}

The differential of Eq.~\eqref{eq:g} is $(W/b^*)\,d\ln b^*+\sum_sC_s^*g_s\,d\ln C_s^*=0$, with $g_s$ taken at $b^*$. Substituting $d\ln C_s^*=d\ln C_s-d\ln\varepsilon-s\,d\ln R_{\rm m}$ and using Eq.~\eqref{eq:kappa} gives
\begin{equation}\label{eq:sens}
d\ln b=\frac{b^*}{W}\,d\ln\varepsilon+\frac{\kappa}{W}\,d\ln R_{\rm m}-\frac{b^*}{W}\sum_sC_s^*g_s\,d\ln C_s .
\end{equation}
Thus $b$ increases with the depth and the position of the well and decreases with each dispersion coefficient. The products $C_s^*g_s$, which sum to one, are the shares of the individual coefficients in this response.

The limit of one small coefficient $C_t^*$ is regular, provided that the remaining terms have $\sigma>1$. If a tilde marks quantities computed without that term, linearising Eq.~\eqref{eq:g} gives
\begin{equation}
b^*=\tilde b^*-\frac{(\tilde b^*)^2g_t(\tilde b^*)}{\tilde W}\,C_t^*+O(C_t^{*2}).
\end{equation}

\subsection{Hard-wall limit: deep or distant wells}

As $\sigma\to1^+$ the root moves to infinity. The normalisation and mean of the $p_k$ allow us to write $y\,g_s=y-s+q_s(y)$, where $q_s=\sum_{k<s}(s-k)p_k$ is positive. Equation~\eqref{eq:g} becomes
\begin{equation}
b^*=b_{\rm h}^*-\frac{Q(b^*)}{\sigma-1},\qquad b_{\rm h}^*=\frac{\sigma\bar s}{\sigma-1},\qquad Q=\sum_sC_s^*q_s .
\end{equation}
Here $b_{\rm h}^*$ is the root for undamped dispersion, and it is an upper bound on $b^*$. At large $y$, $Q(y)$ falls as $e^{-y}y^{s_{\max}-1}$, so one iteration gives the leading correction:
\begin{equation}\label{eq:hard}
b^*\simeq b_{\rm h}^*-\frac{Q(b_{\rm h}^*)}{\sigma-1}.
\end{equation}
This correction vanishes faster than any power of $\sigma-1$. Dropping terms of that kind in Eqs.~\eqref{eq:A} and \eqref{eq:kappa} leaves
\begin{equation}\label{eq:hard2}
A^*\simeq(\sigma-1)e^{b_{\rm h}^*},\qquad \kappa\simeq\sigma\left[\bar s\,b_{\rm h}^*-\overline{s(s+1)}\right],\qquad \frac{b^*}{W}\simeq\frac1{\sigma-1}.
\end{equation}
The repulsion $(\sigma-1)e^{b_{\rm h}^*(1-x)}$ then diverges for $x<1$ and vanishes for $x>1$. The limiting potential is a hard wall at $x=1$ with the tail $-\sum_sw_sx^{-s}$.

This limit is reached at finite values of the physical parameters. At fixed $R_{\rm m}$ and $C_s$ the depth must stay below $\varepsilon_c$, and $b_{\rm h}^*=\bar s/(1-\varepsilon/\varepsilon_c)$. At fixed $\varepsilon$ and $C_s$ the position must stay below the distance $R_c$ defined by $\sum_sC_s/R_c^s=\varepsilon$. Near that distance $\sigma-1\simeq\bar s\,(1-R_{\rm m}/R_c)$, so that $b^*\simeq R_c/(R_c-R_{\rm m})$ to leading order, whatever the weights.

\subsection{Soft limit: shallow or close wells}

For small $y$, integrating $f_s'=p_s$ and then Eq.~\eqref{eq:gp} term by term gives
\begin{equation}
g_s(y)=\frac{y^s}{(s+1)!}\left[1-\frac{s}{s+2}\,y+O(y^2)\right].
\end{equation}
At leading order $R_{\rm m}$ cancels from Eq.~\eqref{eq:g}, and $b$ tends to the inverse length $b_0$ defined by
\begin{equation}
\sum_sa_s=1,\qquad a_s=\frac{C_s\,b_0^s}{(s+1)!\,\varepsilon}.
\end{equation}
Put $b=b_0(1+\delta)$ and $b_0^*=b_0R_{\rm m}$. The first-order terms require $\delta\sum_ss\,a_s=\eta\,b_0^*$, where $\eta=\sum_sa_s\,s/(s+2)$. Hence
\begin{equation}\label{eq:soft}
b^*=b_0^*\left[1+\gamma\,b_0^*+O(b_0^{*2})\right],\qquad \gamma=\frac{\eta}{\sum_ss\,a_s}.
\end{equation}
Since $b$ increases with $R_{\rm m}$ by Eq.~\eqref{eq:sens}, $b_0$ is a lower bound. For every $\sigma>1$ the two limits therefore bracket the root:
\begin{equation}
b_0^*<b^*<b_{\rm h}^* .
\end{equation}

There are three routes to $b_0^*\to0$ in which a single parameter varies. For $R_{\rm m}\to0$, $b_0$ and all the $a_s$ stay fixed, so every dispersion term contributes. For $\varepsilon\to0$, $b_0$ vanishes and $a_6\to1$, giving $b\simeq(7!\,\varepsilon/C_6)^{1/6}$, $\eta\to3/4$ and $\gamma\to1/8$. For one coefficient $C_t\to\infty$, $a_t\to1$, giving $b\simeq[(t+1)!\,\varepsilon/C_t]^{1/t}$ and $\gamma\to1/(t+2)$.

The leading term of Eq.~\eqref{eq:Upp} in this limit has $k=s+2$ and yields the curvature. Moreover, $U$ is a power series in $b^*x$ with bounded coefficients, so a Taylor expansion from $x=1$ to $x=0$ yields $A^*$:
\begin{equation}
\kappa=\eta\,b^{*2}+O(b^{*3}),\qquad A^*=-1+\tfrac12\eta\,b^{*2}+O(b^{*3}).
\end{equation}
The amplitude is negative in the soft limit and positive in the hard-wall limit. By continuity it passes through zero between them, at $S=1$.

\subsection{Limits in distance and mass}

At short and long range, Eq.~\eqref{eq:U} reduces to
\begin{align}
U&=A^*-b^*x\left[A^*+\sum_s\frac{C_s^*(b^*)^s}{(s+1)!}\right]+O(x^2), && x\to0,\\
U&=-\frac{C_6^*}{x^6}\left[1+\frac{C_8^*}{C_6^*x^2}+O(x^{-4})\right], && x\to\infty .
\end{align}
The first correction to the tail equals the leading term at $R=(C_8/C_6)^{1/2}$, independently of the well parameters.

The reduced mass $\mu$ adds one group, $\Lambda=\hbar/(R_{\rm m}\sqrt{2\mu\varepsilon})$. Without rotation, the radial Hamiltonian in units of $\varepsilon$ is $-\Lambda^2d^2/dx^2+U(x)$. For small $\Lambda$ the harmonic level spacing is $\Omega=\Lambda\sqrt{2\kappa}$, and the ground-state variance of $x$ is $\ell^2=\Lambda/\sqrt{2\kappa}$. Let $U_3$ and $U_4$ be the third and fourth derivatives of $U$ at $x=1$. Apart from constants independent of the vibrational quantum number $v$, first-order perturbation theory in the quartic term adds $U_4\ell^4(v+\frac12)^2/4$. Second-order theory in the cubic term adds $-5U_3^2\ell^6(v+\frac12)^2/(6\Omega)$. The lowest interval is therefore
\begin{equation}\label{eq:vib}
\frac{E_1-E_0}{\varepsilon}=\Lambda\sqrt{2\kappa}-2\chi\Lambda^2+O(\Lambda^3),\qquad \chi=\frac{5U_3^2}{24\kappa^2}-\frac{U_4}{8\kappa}.
\end{equation}
Both $\kappa$ and $\chi$ depend on the $C_s^*$ alone. We place the crossover to large $\Lambda$ at $\Lambda_\times=(2/\kappa)^{1/2}$, where the harmonic zero-point energy equals the depth. By Bargmann's bound on the number of states of zero angular momentum, no bound state exists for $\Lambda>\Lambda_{\rm B}$, where $\Lambda_{\rm B}^2=\int_0^\infty x\max(-U,0)\,dx$.

\subsection{Numbers and crossovers for a model of ground-state Mg$_2$}

We model the Mg$_2$ ground state with three dispersion terms and the assumed round parameters $\varepsilon/hc=430$~cm$^{-1}$, $R_{\rm m}=3.9$~\AA, and, in atomic units, $C_6=630$, $C_8=4.2 \times 10^{4}$ and $C_{10}=2.8 \times 10^{6}$. Each atom has the given mass $24$~amu. All results below belong to this model.

The strength is $\sigma=7.49$ and the mean power is $\bar s=8.27$. Equations~\eqref{eq:b}, \eqref{eq:A} and \eqref{eq:kappa} give $b^*=7.72$, $A^*=3810$ and $\kappa=35.5$, so that $b=1.98$~\AA$^{-1}$ and $A=203$~eV. The bounds on the root are $b_0^*=3.55$ and $b_{\rm h}^*=9.55$. A solution persists up to $\varepsilon_c/hc=3220$~cm$^{-1}$ at fixed position, or up to $R_c=5.03$~\AA{} at fixed depth.

The exponents in Eq.~\eqref{eq:sens} are $0.389$ for the depth and $1.79$ for the position, so $b$ responds more strongly to a relative change in $R_{\rm m}$. The tail crossover $(C_8/C_6)^{1/2}=4.32$~\AA{} lies outside the minimum. Table~\ref{tab:terms} shows that $C_s^*$ increases with $s$, whereas the shares $C_s^*g_s$ decrease: $C_6$ is the coefficient with the greatest influence on $b$.

\begin{table}[ht]
\centering
\caption{Dispersion terms of the model. The last two columns give the half-damping point $y_s$ and the strength at which $b^*=y_s$ for the same weights.}
\label{tab:terms}
\begin{tabular}{cccccc}
\hline
$s$ & $C_s^*$ & $f_s(b^*)$ & $C_s^*g_s(b^*)$ & $y_s$ & $\sigma(y_s)$\\
\hline
6 & $2.01$ & $0.651$ & $0.553$ & $6.67$ & $11.2$\\
8 & $2.46$ & $0.369$ & $0.309$ & $8.67$ & $5.64$\\
10 & $3.02$ & $0.157$ & $0.138$ & $10.7$ & $3.66$\\
\hline
\end{tabular}
\end{table}

To locate the crossovers we vary the depth at fixed weights. Equation~\eqref{eq:g} then has the explicit inverse $\sigma(b^*)=1/\sum_sw_sg_s(b^*)$, and three kinds of crossover appear in order of increasing $\sigma$. First, the depth exponent $b^*/W$ passes through one at $\sigma=2.04$, where $b^*=16.2$; the hard-wall form \eqref{eq:hard2} puts this point at $\sigma=2$. Second, each term becomes half damped at the minimum when $b^*$ falls to the value $y_s$ defined by $f_s(y_s)=1/2$. The model has $y_6<b^*<y_8$, so its $s=6$ term retains more than half of its undamped value and the other two retain less. Third, $A$ changes sign at $\sigma=1.76 \times 10^{4}$, where $b^*=1.16$.

\begin{table}[ht]
\centering
\caption{The root and its two asymptotic forms at the weights of the model, which itself occupies the middle row. The last column is the reduced exponential term at the minimum, $A^*e^{-b^*}=S-1$.}
\label{tab:scan}
\begin{tabular}{cccccc}
\hline
$\sigma$ & Eq.~\eqref{eq:soft} & $b^*$ & Eq.~\eqref{eq:hard} & $\kappa$ & $S-1$\\
\hline
$1.5$ & $6.89$ & $24.8$ & $24.8$ & $189$ & $0.500$\\
$3$ & $6.03$ & $12.0$ & $12.0$ & $73.1$ & $1.38$\\
$7.49$ & $5.05$ & $7.72$ & $8.60$ & $35.5$ & $1.69$\\
$100$ & $3.03$ & $3.53$ & $7.07$ & $8.42$ & $1.19$\\
$100000$ & $0.827$ & $0.838$ & $6.96$ & $0.514$ & $-0.248$\\
\hline
\end{tabular}
\end{table}

Table~\ref{tab:scan} follows the root from one limit to the other. At the strength of the model, Eq.~\eqref{eq:hard} overestimates $b^*$ by $11$\% and Eq.~\eqref{eq:soft} underestimates it by $35$\%, so the shape lies between the two asymptotic regimes.

The mass parameter is $\Lambda=0.0147$, less than a tenth of $\Lambda_\times=0.237$ and of $\Lambda_{\rm B}=0.777$. The harmonic wavenumber is $\varepsilon\Omega/hc=53.1$~cm$^{-1}$. With $\chi=18.1$, the leading correction in Eq.~\eqref{eq:vib} lowers it by $3.35$~cm$^{-1}$, giving a lowest vibrational interval of $49.7$~cm$^{-1}$.